Humps in Hall loops do not by themselves prove spin chirality

**Q.** My film shows a Hall loop with a hump near the coercive field. I subtracted the ordinary Hall line and a term proportional to the magnetisation M. A peak remains, so the film has a topological Hall effect and must contain skyrmions.

**A.** Write down what the subtraction assumes. Let current flow along x and the field B along z, and define ρ_H = E_y/j_x. You have used

ρ_H = R₀B + R_s M + ρ_T,

and called the remainder ρ_T topological. The step rests on a single coefficient R_s for the whole film. Suppose instead that there are two kinds of region, with area fractions f₁ + f₂ = 1, equal saturation magnetisation M_s and local anomalous Hall resistivities ρ₁m₁ and ρ₂m₂, where m₁ and m₂ are reduced magnetisations between −1 and 1. If the regions add by area, then

ρ_AH = A₁m₁ + A₂m₂, A₁ = f₁ρ₁, A₂ = f₂ρ₂,
M/M_s = f₁m₁ + f₂m₂.

At saturation m₁ = m₂ = 1, so your procedure sets R_s M_s = A₁ + A₂. What it leaves is

ρ_left = A₁m₁ + A₂m₂ − (A₁ + A₂)(f₁m₁ + f₂m₂).

The coefficient of m₁ is A₁(1 − f₁) − A₂f₁ = A₁f₂ − A₂f₁. That of m₂ is A₂(1 − f₂) − A₁f₂ = −(A₁f₂ − A₂f₁). Hence

ρ_left = (A₁f₂ − A₂f₁)(m₁ − m₂) = f₁f₂(ρ₁ − ρ₂)(m₁ − m₂).

This is nonzero wherever the regions differ both in Hall coefficient and in magnetic state. Nothing in it refers to chirality.

**Q.** My hump rises above the saturated value, so ρ₁ and ρ₂ would need opposite signs. Can the sign differ within one material without a noncoplanar spin texture?

**A.** It can. Take a ferromagnet with all moments parallel, so that every scalar chirality S₁·(S₂×S₃) is zero. In atomic units, with wave vector k in inverse lattice spacings, let

H = ε + d·σ,
ε = −2t(cos k_x + cos k_y),
d = (λ sin k_y, −λ sin k_x, −Δm).

Here t is the hopping, λ the spin-orbit coupling, Δ the exchange energy and m = ±1 the direction of the moments. The bands are ε ± |d|.

A field E_y drives the electron, of charge −1, at dk_y/dt = −E_y. Write its state as |n⟩ + c|l⟩ times the phase factor of energy E_n. The component of the Schrödinger equation along |l⟩ is, to first order in the field,

E_n c + i(dk_y/dt)⟨l|∂_y n⟩ = E_l c.

Differentiating H|n⟩ = E_n|n⟩ gives ⟨l|∂_y n⟩ = ⟨l|∂_yH|n⟩/(E_n − E_l), so

c = iE_y⟨l|∂_yH|n⟩/(E_n − E_l)².

The velocity along x acquires 2Re(⟨n|∂_xH|l⟩c), and the current is minus the velocity. State n therefore contributes to σ_xy = j_x/E_y

2 Im(⟨n|∂_xH|l⟩⟨l|∂_yH|n⟩)/(E_n − E_l)².

For n the lower band, the ε part of H drops out between orthogonal states. Inserting l = n as well would add a real number, so completeness may be used inside the imaginary part. With (a·σ)(b·σ) = a·b + i(a×b)·σ, and ⟨σ⟩ = −d/|d| in the lower band, the imaginary part is

−d·(∂_x d × ∂_y d)/|d| = Δmλ² cos k_x cos k_y/|d|,

because ∂_x d × ∂_y d = λ² cos k_x cos k_y ẑ. The upper band gives the opposite sign. The gap is 2|d|, so

σ_xy = (Δmλ²/2) ∫ d²k/(2π)² (f₋ − f₊) cos k_x cos k_y/|d|³,

where f₋ and f₊ are the band occupations. Reversing m reverses σ_xy. In a nearly empty band the electrons sit near k = 0, where the cosine product is positive. At half filling and low temperature, f₋ − f₊ is nonzero only where |ε| < |d|, a strip around the contour ε = 0. On that contour cos k_x = −cos k_y, so the product is −cos²k_x.

For t = 0.3 eV, λ = 0.1 eV, Δ = 0.2 eV, m = 1 and 50 K, σ_xy is 0.053 e²/h at chemical potential −1.0 eV and −0.100 e²/h at zero; a sign change lies at −0.515 eV. Inverting an isotropic conductivity tensor gives ρ_H = σ_xy/(σ_xx² + σ_xy²), so ρ_H has the sign of σ_xy. This is the intrinsic part in a model band, without impurity scattering. It shows that collinear order allows either sign, and predicts no particular material. The sign changes here through a large shift in chemical potential. Two regions of one metallic film could instead differ in their bands, for example through thickness, strain or composition, or in their impurity scattering, which this model leaves out.

**Q.** Current need not flow uniformly through a patchy film. Why should the contributions add by area?

**A.** Let the local law be E = r j + η ẑ×j, with longitudinal resistivity r and Hall resistivity η varying in the plane. This requires grains much larger than the mean free path. Consider a large periodic sample. If j is divergence-free and E is curl-free, then E is its mean minus the gradient of a periodic potential. Integration by parts removes the gradient term, so

⟨E·j⟩ = ⟨E⟩·⟨j⟩,

even when E and j belong to different solutions.

Let j, E be a solution with Hall term η, and j″, E″ one with −η. Since (ẑ×j)·j″ = ẑ·(j×j″),

⟨E·j″⟩ = ⟨r j·j″⟩ + ⟨η ẑ·(j×j″)⟩ = ⟨E″·j⟩.

Reversing η therefore transposes the effective resistivity tensor, and its antisymmetric part, which is the Hall resistivity, is odd in η.

Now let j have unit mean along x, and let j′ be a solution with η = 0 and unit mean along y, so E′ = r j′. Then

⟨E_y⟩ = ⟨E·j′⟩ = ⟨E′·j⟩ + ⟨η ẑ·(j×j′)⟩.

The first term on the right equals ⟨E′_x⟩. It does not depend on η, so the odd part omits it. To first order j may be replaced by its value at η = 0, which gives

ρ_H = ⟨η ẑ·(j_x × j_y)⟩,

where j_x and j_y are the two zero-order current fields. For uniform r they are the unit vectors x̂ and ŷ, and ρ_H is the area average of η. Being odd, the next correction is cubic.

**Q.** And how does that turn into a hump rather than a broadened step?

**A.** Let each grain point along +z or −z and switch sharply, and let the coercive fields b in region i follow the logistic density sech²[(b − B_i)/w]/(2w). Sweep upward from negative saturation. The fraction switched by field B is the integral of the density up to B, which is {1 + tanh[(B − B_i)/w]}/2. Twice this fraction minus one is

m_i = tanh[(B − B_i)/w].

The width w must be well below B_i, or some grains would have negative coercive fields.

For sharp switching, with region 1 first, the Hall signal passes through three levels:

−(A₁ + A₂), then A₁ − A₂, then A₁ + A₂.

With A₁ > 0 > A₂ the middle level is |A₁| + |A₂|, higher than both ends. With equal signs every step goes the same way and no hump appears.

For finite width, let P be the magnitude of the component that switches first and Q that of the other, with opposite signs. Put δ = |B₂ − B₁|/w, and measure x from the midpoint of the coercive fields in units of w. Up to an overall sign,

F = P tanh(x + δ/2) − Q tanh(x − δ/2).

Multiplying dF/dx by the positive factor cosh²(x − δ/2) gives

P R(x) − Q, R = cosh²(x − δ/2)/cosh²(x + δ/2).

The derivative of ln R is 2[tanh(x − δ/2) − tanh(x + δ/2)], which is negative. So R falls steadily from e^(2δ) to e^(−2δ), and F has one maximum if

|ln(P/Q)| < 2δ,

and none otherwise.

At the maximum, write P = κ cosh²(x + δ/2) and Q = κ cosh²(x − δ/2), which satisfies dF/dx = 0. The addition formulas give

F = (κ/2)[sinh(2x + δ) − sinh(2x − δ)] = κ cosh 2x sinh δ,
P + Q = κ(1 + cosh 2x cosh δ),
2√(PQ) = κ(cosh 2x + cosh δ).

Multiply the second line by cosh δ and subtract the third. The terms in cosh δ alone cancel, leaving κ cosh 2x (cosh²δ − 1) = κ cosh 2x sinh²δ. Hence

F_max = [(P + Q) cosh δ − 2√(PQ)]/sinh δ.

For large δ this tends to P + Q, which exceeds the saturated magnitude |P − Q| by 2 min(P,Q). At the threshold |ln(P/Q)| = 2δ it equals |P − Q|, so the hump disappears continuously.

**Q.** Put in numbers. My film is ultrathin SrRuO₃.

**A.** Take a 4 nm film at 50 K with r = 200 μΩ cm, ρ₁ = 0.6 and ρ₂ = −0.5 μΩ cm, f₁ = 0.6 and f₂ = 0.4. The coercive fields are 0.7 T and 1.3 T, and w = 0.15 T. Then

A₁ = 0.6 × 0.6 = 0.36 μΩ cm,
A₂ = 0.4 × (−0.5) = −0.20 μΩ cm,
δ = (1.3 − 0.7)/0.15 = 4.

The saturated value is 0.36 − 0.20 = 0.16 μΩ cm. With cosh 4 = 27.31 and sinh 4 = 27.29, the maximum is

(0.56 × 27.31 − 2√0.072)/27.29 = 0.541 μΩ cm,

reached at 1.02 T. The excess over saturation is 0.381 μΩ cm, or 0.95 Ω as a Hall resistance. Sharp switching would give 0.400 μΩ cm.

At this width, an extremum needs coercive fields differing by more than (w/2) ln(0.36/0.20) = 0.044 T. Just above that gap it would be too shallow to see.

As a test of the addition rule, the current flow was solved on a random periodic map of 50 × 50 grains, all magnetised along ±z. The coercive fields were set at evenly spaced quantiles of the logistic law and shuffled among the grains of each region, so the tanh shape of m₁ and m₂ is built in. The Hall resistivity followed the two-tanh formula to within 0.00024 μΩ cm at every field computed. Coercive fields drawn at random for the same 2500 grains would add sampling scatter of about 0.01 μΩ cm.

**Q.** What would my subtraction have reported for this film?

**A.** The identity

tanh(x + δ/2) − tanh(x − δ/2) = 2 sinh δ/(cosh 2x + cosh δ)

has its maximum at x = 0, where it equals 2 sinh δ/(1 + cosh δ) = 2 tanh(δ/2). The remainder therefore peaks at

2f₁f₂|ρ₁ − ρ₂| tanh(δ/2) = 2 × 0.24 × 1.1 × 0.964 = 0.509 μΩ cm.

I also added an ordinary Hall term to the computed loop. For electrons, the balance E = −v×B gives R₀ = −1/(ne), which is −0.0624 μΩ cm/T at a density of 10²² cm⁻³. Fitting the line above 2.2 T and removing the term in M returned the same peak, 0.509 μΩ cm, from a film with no chirality at all.

Opposite signs are needed for the overshoot but not for the remainder. With ρ₂ = +0.2 μΩ cm and all else fixed, the anomalous part of the loop rises monotonically, yet the subtraction leaves 2 × 0.24 × 0.4 × 0.964 = 0.185 μΩ cm.

**Q.** Perhaps the size decides. Would skyrmions give a different magnitude?

**A.** Estimate it. An electron whose spin follows the local moments acquires a Berry phase of half the solid angle they sweep out. A skyrmion covers the sphere once, so the phase is 4π/2 = 2π. A magnetic flux Φ gives the phase eΦ/ħ, so each skyrmion acts as one flux quantum h/e.

With full spin polarisation and the ordinary Hall coefficient, matching 0.509 μΩ cm takes an effective field of 0.509/0.0624 = 8.2 T. At one flux quantum per square cell, the skyrmion spacing is √[(h/e)/8.2 T] ≈ 22.5 nm. Lower polarisation would require closer packing. A spacing of this order is not absurd, so magnitude alone does not choose between the explanations.

The algebra does not choose either. The curve A₁m₁ + A₂m₂ is identical to a term proportional to M plus one proportional to m₁ − m₂. The second term can be named topological or assigned to two components without changing any point of the loop. For the same reason, a good two-component fit does not exclude skyrmions.

**Q.** If I stop at the hump and return to zero field, does the signal survive?

**A.** In this model it does. A grain that has switched up returns only at minus its coercive field, so the state at 1.02 T is frozen. The Hall resistivity at zero field is 0.541 μΩ cm, while the net magnetisation is 0.20 of saturation. Skyrmions can also be metastable, so survival is consistent with two components without proving them.

A smaller Hall cross is more informative. Inside one region either f₁ or f₂ is zero, and the systematic remainder, proportional to f₁f₂, vanishes, provided M is measured locally. It vanishes only on average: the current in a cross is not uniform, so the weight ẑ·(j_x × j_y) is uneven, with only about half of it in the central square. With N grains in that square, the mismatch between this weight and a plain area average of M leaves a remainder of either sign and of order ρ₁/√N, about 0.1 μΩ cm for a 1 μm cross of 200 nm grains. Subtracting the whole film's M instead would leave ρ₁f₂(m₁ − m₂) in region 1, again without any chirality. A remainder that disappears in crosses placed inside each kind of region favours two components. One that persists could still come from regions smaller than the cross, or from having too few grains in it. The positive case for a topological Hall effect needs independent evidence of a noncoplanar texture, with enough density to account for the signal.

**Q.** Your reversed grains have walls around them. Could those walls be chiral?

**A.** They could. If the in-plane spin direction turns once around a closed wall, the wall and its interior cover the sphere once; if it does not wind, the net phase is zero. A calculation on a lattice texture gave 2π and zero for the two cases.

The grains here are 200 nm wide. One wound wall per grain, all of the same sense, would give 0.103 T and 0.0065 μΩ cm, about 1.3% of the false peak. At a fixed number of windings per grain this grows as the inverse square of grain size, so for grains of a few tens of nanometres the two explanations would no longer be separate.

**Q.** How close is this to a real film?

**A.** The inputs are illustrative values of the order met in ultrathin SrRuO₃, not a fit. Its anomalous Hall effect can change sign with temperature and depends on film thickness, so thickness steps are a plausible source of two components. The reported sign difference between neighbouring thicknesses occurs at about 4 to 5 unit cells, near 2 nm, whereas 4 nm is about 10 unit cells. Opposite signs and coercive fields near 1 T at 4 nm and 50 K are therefore assumptions of the example. The 200 nm grain size is a free choice.

Equal longitudinal resistivity is an assumption that real films can break. Where the thickness varies, r and η must also be replaced by sheet resistances, so thickness steps make the current flow nonuniform even in a material of uniform resistivity. Raising region 2 to 300 μΩ cm, with the map and local Hall values fixed, changes the current weights from 0.60 and 0.40 to about 0.69 and 0.31, because current avoids the more resistive region. The saturated Hall value rises from 0.16 to about 0.26 μΩ cm, by roughly two thirds, while the sharp middle level moves only from 0.56 to about 0.57. The sharp excess falls from 0.40 to about 0.31 μΩ cm, so the hump survives. The numerical output differs slightly from these values because its mesh is coarse: its two weights add to 1.002, where the exact sum is 1.

Other corrections are smaller for these numbers. The finite Hall angle changes the saturated value by about 2 parts in a million on this map and mesh; the exact figure depends on the geometry. The free-electron mean free path is 1.4 nm, well below the grain size. At the centre of a round grain, a uniformly magnetised surrounding film produces a stray field of about μ₀M_s times thickness over grain diameter, 0.236 T × 4/200 = 4.7 mT, against a coercive gap of 600 mT; the larger field near the rim was not computed.

Suppose the field lowers the switching barrier by 2M_sVB, where V is the activation volume. The thermal switching rate is then proportional to exp(2M_sVB/k_BT). A tenfold faster sweep therefore raises the coercive field by k_BT ln 10/(2M_sV). For V = 10 × 10 × 4 nm³ and 1.2 Bohr magnetons per 0.39 nm cube, this is about 11 mT. A barrier that falls more slowly with field gives a larger shift.

Exchange coupling between grains is also left out. If it makes the regions switch together, m₁ − m₂ goes to zero, and both the hump and the false remainder go with it. The numerical output lists the values behind this example.

Calculated quantities

```
band model: hopping 0.3, spin-orbit 0.1, exchange 0.2 eV
sigma_xy at mu = -1.0 eV: 0.05330 e^2/h
sigma_xy at mu = 0.0 eV: -0.09986 e^2/h
a sign change of sigma_xy at mu = -0.515 eV
temperature 50 K, film thickness 4.0 nm
grain size 200 nm, map 50 x 50 grains
longitudinal resistivity 200 uohm cm
local Hall resistivities 0.6, -0.5 uohm cm
area fractions 0.6, 0.4
coercive fields 0.7, 1.3 T; width 0.15 T
amplitudes A1 0.360, A2 -0.200 uohm cm
gap over width delta 4.000
saturated anomalous Hall 0.1600 uohm cm
hump maximum 0.5407 uohm cm at 1.0229 T
hump excess over saturation 0.3807 uohm cm
same excess as Hall resistance 0.952 ohm
excess for sharp switching 0.4000 uohm cm
smallest coercive gap for an extremum 0.0441 T
reduced magnetisation at hump 0.203
upward branch: B (T), flow solution, formula (uohm cm)
  0.0  -0.1600  -0.1599
  0.5  -0.1134  -0.1132
  0.7  0.2000  0.1999
  1.0  0.5398  0.5399
  1.3  0.3595  0.3598
  1.6  0.1672  0.1672
  3.0  0.1600  0.1600
largest loop difference 2.4e-04 uohm cm
ordinary Hall: density 1e+22 cm^-3, R0 -0.0624 uohm cm/T
ordinary Hall at hump -0.0638 uohm cm
fitted slope -0.0624 uohm cm/T, intercept 0.1600 uohm cm
false topological peak: formula 0.5090 uohm cm
false topological peak: extracted 0.5090 uohm cm
same-sign variant: rho2 0.2 uohm cm, no overshoot
its false topological peak 0.1851 uohm cm
Hall after return from hump to 0 T 0.5408 uohm cm
Berry phase/2pi: wound wall 1.0000, unwound 0.0000
emergent field to match false peak 8.16 T
matching skyrmion spacing 22.5 nm
one wound wall per grain: 0.103 T, 0.0065 uohm cm
finite Hall angle: relative error 2.2e-06
region 2 at 300 uohm cm: weights 0.700, 0.302
then sharp plateau 0.5711, saturation 0.2692 uohm cm
equal-resistivity sharp plateau 0.5600 uohm cm
free-electron mean free path 1.37 nm
moment 1.2 mu_B per 0.39 nm cube, mu0*Ms 0.236 T
stray field at grain centre from surroundings 4.71 mT
activation: side 10 nm, barrier 0.55 eV
attempt rate 1e+09 /s, sweep 0.01 T/s
coercive drift per decade of sweep rate 10.59 mT
```
